**Shell versus subshell linear-response U in a two-channel (t2g, eg) model**

The mean-field energy is E = T_s + ½ δN·F·δN with N = (N_t, N_e); χ0 and χ are the bare and self-consistent responses dN_a/dα_b, and A = −χ0⁻¹, K = −χ⁻¹. The program obtains the responses by finite differences of a self-consistent 10×10 diagonalization and the curvatures by constrained minimization of the variational energy. It asserts K = A + F, U_t = F_tt − (K_te²/K_ee − A_te²/A_ee) with its t↔e partner, and U_shell = w0·F·w0 − (d·F·w0)²/(d·K·d), where w0 ∝ A⁻¹1 sums to one and d = (1,−1). It also asserts charge conservation in each symmetry channel, the uniform-kernel and F_te = 0 limits, the formula and decrease of U_t over four values of V_e, a second kernel with the same shell response, residual curvatures after quadratic and Dudarev corrections, and a low-symmetry case with χ0 from a sum over states. For F_tt, F_ee, F_te = 5, 6, 4 eV the output shows U_t = 3.38, U_e = 4.34 and U_shell = 4.76 eV. The second kernel keeps U_shell but gives U_t = 5.13 eV, and correcting t2g with U_shell leaves a residual curvature of −1.38 eV.

## Check in Python

```python
# Linear-response U, shell versus subshell, on a two-channel (t2g, eg) model. Units: eV.
# E = T_s + 0.5 dN.F.dN, N = (N_t, N_e); chi_ab = dN_a/dalpha_b, chi0 = bare response,
# A = -inv(chi0), K = -inv(chi). Results under test:
#   K = A + F
#   U_t = 1/chi0_tt - 1/chi_tt = F_tt - (K_te^2/K_ee - A_te^2/A_ee)   (same with t<->e)
#   U_shell = 1/sum(chi0) - 1/sum(chi) = w0.F.w0 - (d.F.w0)^2/(d.K.d),
#   w0 = inv(A).1 normalised to sum 1, d = (1,-1).
# Orbitals: 0-2 t2g, 3-4 eg, 5-7 empty ligand pi*, 8-9 filled ligand sigma; 10 electrons.
import numpy as np
from numpy.linalg import eigh, inv
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

RY = physical_constants['Rydberg constant times hc in eV'][0]
e_d, e_L = np.array([0.0, 1.0]), np.array([4.0, -2.0])
V0, g = np.array([1.5, 2.0]), np.array([6.0, 4.0])
F0 = np.array([[5.0, 4.0], [4.0, 6.0]])
Z, d, one, NOCC, TOL = np.zeros((2, 2)), np.array([1.0, -1.0]), np.ones(2), 5, 1e-4
P = [np.diag([1.0]*3 + [0.0]*7), np.diag([0.0]*3 + [1.0]*2 + [0.0]*5)]

def hamiltonian(V=V0, mix=0.0):
    H = np.diag([e_d[0]]*3 + [e_d[1]]*2 + [e_L[0]]*3 + [e_L[1]]*2)
    for i in range(5):
        H[i, i+5] = H[i+5, i] = -V[0 if i < 3 else 1]
    H[0, 3] = H[3, 0] = -mix
    return H

def density(H):
    c = eigh(H)[1][:, :NOCC]
    return c @ c.T

def occ(rho):
    return np.array([2*np.trace(p @ rho) for p in P])

def scf(H, F, alpha, dudarev=0.0):
    ref = density(H)
    rho = ref.copy()
    for _ in range(5000):
        v = alpha + F @ (occ(rho) - occ(ref))
        new = density(H + v[0]*P[0] + v[1]*P[1] - dudarev*P[0] @ (rho - ref) @ P[0])
        if abs(new - rho).max() < 1e-13:
            return new
        rho += 0.3*(new - rho)
    raise RuntimeError('SCF not converged')

def response(H, F, dudarev=0.0, a=1e-3):
    r = [(occ(scf(H, F, a*c, dudarev)) - occ(scf(H, F, -a*c, dudarev)))/(2*a)
         for c in (np.array([1.0, 0.0]), np.array([0.0, 1.0]), one)]
    return np.array(r[:2]).T, r[2]

def measured(H, F, dudarev=0.0):
    x0, s0 = response(H, Z)
    x, s = response(H, F, dudarev)
    U = np.array([1/x0[0, 0]-1/x[0, 0], 1/x0[1, 1]-1/x[1, 1], 1/s0.sum()-1/s.sum()])
    return U, x0, x, s

def formula(A, F):
    K = A + F
    w0 = inv(A) @ one
    w0 = w0/w0.sum()
    return np.array([F[0, 0] - K[0, 1]**2/K[1, 1] + A[0, 1]**2/A[1, 1],
                     F[1, 1] - K[0, 1]**2/K[0, 0] + A[0, 1]**2/A[0, 0],
                     w0 @ F @ w0 - (d @ F @ w0)**2/(d @ K @ d)])

def closed(V):
    D = e_d - e_L
    R = np.sqrt(D**2 + 4*V**2)
    return g/2*(1 - D/R), -2*g*V**2/R**3

def out(label, x, unit):
    print(label + ': ' + ', '.join('%.4f' % y for y in np.atleast_1d(x)) + ' ' + unit)

H = hamiltonian()
Nref, c0 = closed(V0)
A = np.diag(-1/c0)
K = A + F0
lev = eigh(H)[0]
assert lev[NOCC] - lev[NOCC-1] > 1.0
assert np.allclose(occ(density(H)), Nref, atol=1e-12)
U, x0, x, s = measured(H, F0)
assert np.allclose(x0, np.diag(c0), atol=1e-6)
assert np.allclose(inv(x0) - inv(x), F0, atol=TOL)
assert np.allclose(U, formula(A, F0), atol=TOL)
assert abs(x[1, 0]/x[0, 0] + F0[0, 1]/K[1, 1]) < 1e-5 and x[1, 0] > 0
assert min(abs(U[2] - y) for y in (U[0], U[1], F0[0, 0], F0[1, 1])) > 0.1

# constrained minimisation of the variational energy, no response functions used
def energy(N, F):
    n = N/g
    dN = N - Nref
    return np.sum(g*(e_d*n + e_L*(1-n) - 2*V0*np.sqrt(n*(1-n)))) + 0.5*dN @ F @ dN

def curvature(fixed, free, F, h=1e-3):
    def E(q):
        if free is None:
            return energy(Nref + q*fixed, F)
        return minimize_scalar(lambda y: energy(Nref + q*fixed + y*free, F), bounds=(-0.3, 0.3),
                               method='bounded', options={'xatol': 1e-10}).fun
    return (E(h) - 2*E(0.0) + E(-h))/h**2

et, ee = np.eye(2)
paths = [(et, ee), (ee, et), (one/2, d)]
cur = np.array([curvature(a, b, F0) for a, b in paths])
cur0 = np.array([curvature(a, b, Z) for a, b in paths])
frozen = np.array([curvature(a, None, F0) for a in (et, ee)])
assert np.allclose(cur, [-1/x[0, 0], -1/x[1, 1], -1/s.sum()], atol=TOL)
assert np.allclose(cur - cur0, formula(A, F0), atol=TOL)
assert np.allclose(frozen, np.diag(-inv(x)), atol=TOL)

# route of the charge under a finite t2g shift
shift = 0.1
dr = 2*np.diag(scf(H, F0, shift*et) - density(H))
flow = np.array([dr[:3].sum(), dr[5:8].sum(), dr[3:5].sum(), dr[8:].sum()])
assert abs(flow[0]+flow[1]) < 1e-10 and abs(flow[2]+flow[3]) < 1e-10 and flow[2] > 1e-3

# limits
Uu = 5.0
Uuni = measured(H, Uu*np.ones((2, 2)))[0]
assert np.allclose(Uuni, [Uu/(1-Uu*c0[1]), Uu/(1-Uu*c0[0]), Uu], atol=TOL)
Udec, _, xdec, _ = measured(H, np.diag(np.diag(F0)))
assert abs(xdec[1, 0]) < 1e-8 and np.allclose(Udec[:2], np.diag(F0), atol=TOL)
Ves = np.array([0.25, 0.5, 1.0, 2.0])
scan = []
for Ve in Ves:
    V = np.array([V0[0], Ve])
    u = measured(hamiltonian(V), F0)[0][0]
    assert abs(u - formula(np.diag(-1/closed(V)[1]), F0)[0]) < TOL
    scan.append(u)
assert np.all(np.diff(scan) < 0) and scan[0] < F0[0, 0]

# twin kernel: same response to a shell shift, different subshell U
w = inv(K) @ one
w = w/w.sum()
v, stwin = np.array([w[1], -w[0]]), 4.0
Ftw = F0 + stwin*np.outer(v, v)
Utw, _, _, stw = measured(H, Ftw)
assert np.allclose(stw, s, atol=1e-6) and abs(Utw[2] - U[2]) < TOL and abs(Utw[0] - U[0]) > 1

# residual relaxed t2g interaction curvature after quadratic corrections
Uf = formula(A, F0)
r_t = measured(H, F0 - np.diag([Uf[0], 0]))[0][0]
r_s = measured(H, F0 - np.diag([Uf[2], 0]))[0][0]
r_b = measured(H, F0 - np.diag(Uf[:2]))[0]
r_d = measured(H, F0, dudarev=Uf[0])[0][0]
assert abs(r_t) < TOL and abs(r_s - (Uf[0] - Uf[2])) < TOL and r_s < 0
assert abs(r_b[0] - (F0[0, 0] - Uf[0] - F0[0, 1]**2/(K[1, 1] - Uf[1]))) < TOL and r_b[0] < -0.1
assert np.allclose(response(H, F0 - (inv(x0) - inv(x)))[0], x0, atol=1e-5)
assert abs(r_d - Uf[0]*(1 - 1/g[0])) < TOL

# low symmetry: direct t-e hopping, bare response from a sum over states
mix = 0.8
Hm = hamiltonian(mix=mix)
em, cm = eigh(Hm)
Pm = [cm[:, :NOCC].T @ p @ cm[:, NOCC:] for p in P]
den = em[:NOCC, None] - em[None, NOCC:]
xs = np.array([[4*np.sum(a*b/den) for b in Pm] for a in Pm])
Um, xm0, _, _ = measured(Hm, F0)
assert np.allclose(xs, xm0, atol=1e-6) and xs[0, 1] > 1e-3
assert np.allclose(Um, formula(-inv(xs), F0), atol=TOL)
assert abs(measured(Hm, Uu*np.ones((2, 2)))[0][2] - Uu) < TOL

w0 = c0/c0.sum()
out('levels t2g, eg, pi*, sigma', np.r_[e_d, e_L], 'eV')
out('hoppings V_t, V_e', V0, 'eV')
out('spin-orbitals g_t, g_e', g, '')
out('kernel F_tt, F_ee, F_te', [F0[0, 0], F0[1, 1], F0[0, 1]], 'eV')
out('HOMO, LUMO, gap', [lev[4], lev[5], lev[5]-lev[4]], 'eV')
out('N_t, N_e, N_d', np.r_[Nref, Nref.sum()], 'electrons')
out('chi0_tt, chi0_ee, shell', [x0[0, 0], x0[1, 1], x0.sum()], '1/eV')
out('A_t, A_e', np.diag(A), 'eV')
out('K_tt, K_ee, K_te', [K[0, 0], K[1, 1], K[0, 1]], 'eV')
out('chi_tt, chi_ee, chi_te', [x[0, 0], x[1, 1], x[1, 0]], '1/eV')
out('shell shift: dN_t, dN_e, dN_d per alpha', np.r_[s, s.sum()], '1/eV')
out('dN_e/dN_t (t shift), dN_t/dN_e (e shift)', [x[1, 0]/x[0, 0], x[0, 1]/x[1, 1]], '')
out('finite t2g shift', shift, 'eV')
out('  dN t2g, pi*, eg, sigma', flow, 'electrons')
out('total curvature relaxed t, e, shell', cur, 'eV')
out('bare curvature relaxed t, e, shell', cur0, 'eV')
out('total curvature frozen t, e', frozen, 'eV')
out('matrix inversion F_tt, F_ee, F_te', (inv(x0)-inv(x))[[0, 1, 0], [0, 1, 1]], 'eV')
out('screening of t, of e', [F0[0, 1]**2/K[1, 1], F0[0, 1]**2/K[0, 0]], 'eV')
out('weights w0_t, w0_e', w0, '')
out('w0.F.w0, d.F.w0, d.K.d', [w0 @ F0 @ w0, d @ F0 @ w0, d @ K @ d], 'eV')
out('shell screening term', (d @ F0 @ w0)**2/(d @ K @ d), 'eV')
out('U_t, U_e, U_shell', U, 'eV')
out('U_t, U_e, U_shell', U/RY, 'Ry')
out('uniform kernel U', Uu, 'eV')
out('  U_t, U_e, U_shell', Uuni, 'eV')
out('F_te = 0: U_t, U_e, U_shell', Udec, 'eV')
out('scan V_e', Ves, 'eV')
out('  U_t', scan, 'eV')
out('relaxed weights w_t, w_e', w, '')
out('twin strength s', stwin, 'eV')
out('  twin F_tt, F_ee, F_te', [Ftw[0, 0], Ftw[1, 1], Ftw[0, 1]], 'eV')
out('  twin shell-shift dN_t, dN_e per alpha', stw, '1/eV')
out('  twin U_t, U_e, U_shell', Utw, 'eV')
out('|residual t|, corrected with U_t', abs(r_t), 'eV')
out('residual t, corrected with U_shell', r_s, 'eV')
out('residual t, e, corrected with U_t and U_e', r_b[:2], 'eV')
out('Dudarev U_t: removed, residual t', [U[0]-r_d, r_d], 'eV')
out('low symmetry t-e hopping', mix, 'eV')
out('  chi0_tt, chi0_ee, chi0_te', [xs[0, 0], xs[1, 1], xs[0, 1]], '1/eV')
out('  A_tt, A_ee, A_te', (-inv(xs))[[0, 1, 0], [0, 1, 1]], 'eV')
out('  U_t, U_e, U_shell', Um, 'eV')
print('tests ok')
```

Output:

```
levels t2g, eg, pi*, sigma: 0.0000, 1.0000, 4.0000, -2.0000 eV
hoppings V_t, V_e: 1.5000, 2.0000 eV
spin-orbitals g_t, g_e: 6.0000, 4.0000 
kernel F_tt, F_ee, F_te: 5.0000, 6.0000, 4.0000 eV
HOMO, LUMO, gap: -0.5000, 2.0000, 2.5000 eV
N_t, N_e, N_d: 5.4000, 0.8000, 6.2000 electrons
chi0_tt, chi0_ee, shell: -0.2160, -0.2560, -0.4720 1/eV
A_t, A_e: 4.6296, 3.9062 eV
K_tt, K_ee, K_te: 9.6296, 9.9062, 4.0000 eV
chi_tt, chi_ee, chi_te: -0.1248, -0.1213, 0.0504 1/eV
shell shift: dN_t, dN_e, dN_d per alpha: -0.0744, -0.0709, -0.1453 1/eV
dN_e/dN_t (t shift), dN_t/dN_e (e shift): -0.4038, -0.4154 
finite t2g shift: 0.1000 eV
  dN t2g, pi*, eg, sigma: -0.0126, 0.0126, 0.0051, -0.0051 electrons
total curvature relaxed t, e, shell: 8.0145, 8.2447, 6.8823 eV
bare curvature relaxed t, e, shell: 4.6296, 3.9063, 2.1186 eV
total curvature frozen t, e: 9.6296, 9.9063 eV
matrix inversion F_tt, F_ee, F_te: 5.0000, 6.0000, 4.0000 eV
screening of t, of e: 1.6151, 1.6615 eV
weights w0_t, w0_e: 0.4576, 0.5424 
w0.F.w0, d.F.w0, d.K.d: 4.7978, -0.6271, 11.5359 eV
shell screening term: 0.0341 eV
U_t, U_e, U_shell: 3.3849, 4.3385, 4.7637 eV
U_t, U_e, U_shell: 0.2488, 0.3189, 0.3501 Ry
uniform kernel U: 5.0000 eV
  U_t, U_e, U_shell: 2.1930, 2.4038, 5.0000 eV
F_te = 0: U_t, U_e, U_shell: 5.0000, 6.0000, 2.7643 eV
scan V_e: 0.2500, 0.5000, 1.0000, 2.0000 eV
  U_t: 4.7430, 4.2664, 3.6508, 3.3849 eV
relaxed weights w_t, w_e: 0.5120, 0.4880 
twin strength s: 4.0000 eV
  twin F_tt, F_ee, F_te: 5.9526, 7.0485, 3.0006 eV
  twin shell-shift dN_t, dN_e per alpha: -0.0744, -0.0709 1/eV
  twin U_t, U_e, U_shell: 5.1307, 6.1977, 4.7637 eV
|residual t|, corrected with U_t: 0.0000 eV
residual t, corrected with U_shell: -1.3788 eV
residual t, e, corrected with U_t and U_e: -1.2585, -0.9006 eV
Dudarev U_t: removed, residual t: 0.5641, 2.8207 eV
low symmetry t-e hopping: 0.8000 eV
  chi0_tt, chi0_ee, chi0_te: -0.2659, -0.2798, 0.0506 1/eV
  A_tt, A_ee, A_te: 3.8953, 3.7009, 0.7046 eV
  U_t, U_e, U_shell: 2.8525, 3.6392, 4.7339 eV
tests ok
```
